# Zener's limiting grain radius and the cost of its assumptions: a program that tests the result

```python
"""Zener's limiting grain radius: R = 4 r / (3 f).
r: particle radius; f: particle volume fraction; gamma: boundary energy/area.
Curvature pressure 2 gamma/R balances the drag 3 f gamma/(2 r).
An attached boundary is a catenoid. Its contact circle lies at latitude theta
on the particle; its outer ring has radius L and height H above the centre.
Geometry functions use r = 1 and gamma = 1, so energy is area.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar


def ring_height(theta, L):
    s, c = np.sin(theta), np.sin(theta) * np.cos(theta)
    return s + c * (np.arccosh(L / c) - np.arccosh(1 / s))


def surface_area(theta, L):
    c = np.sin(theta) * np.cos(theta)
    lower, upper = np.arccosh(1 / np.sin(theta)), np.arccosh(L / c)
    integral = quad(lambda u: (c * np.cosh(u))**2, lower, upper,
                    epsabs=1e-12, epsrel=1e-12, limit=200)[0]
    return 2 * np.pi * integral


def energy_force(theta, L, step=1e-4):
    d_area = surface_area(theta + step, L) - surface_area(theta - step, L)
    d_height = ring_height(theta + step, L) - ring_height(theta - step, L)
    return d_area / d_height


def release_point(L):
    best = minimize_scalar(lambda t: -ring_height(t, L), bounds=(0.7, 1.56),
                           method="bounded", options={"xatol": 1e-10})
    return best.x, -best.fun


def stable_angle(H, L, theta_release):
    return brentq(lambda t: ring_height(t, L) - H, 1e-3, theta_release)


def saddle_angle(H, L, theta_release):
    return brentq(lambda t: ring_height(t, L) - H,
                  theta_release, np.pi / 2 - 1e-9)


def hysteresis_work(L):
    theta_release, _ = release_point(L)
    theta_contact = stable_angle(1.0, L, theta_release)
    return surface_area(theta_release, L) - surface_area(theta_contact, L)


# Curvature pressure from a local bulge on a sphere
def bulged_sphere(amplitude, radius):
    def shape(t):
        bump = np.exp(-(t / 0.4)**2)
        return radius + amplitude * bump, -2 * t / 0.16 * amplitude * bump

    def area_density(t):
        rho, slope = shape(t)
        return 2 * np.pi * rho * np.hypot(rho, slope) * np.sin(t)

    def volume_density(t):
        return 2 * np.pi / 3 * shape(t)[0]**3 * np.sin(t)
    options = dict(epsabs=1e-12, epsrel=1e-12, limit=200, points=[0.5, 1.2])
    return (quad(area_density, 0, np.pi, **options)[0],
            quad(volume_density, 0, np.pi, **options)[0])


area_plus, volume_plus = bulged_sphere(1e-3, 3.0)
area_minus, volume_minus = bulged_sphere(-1e-3, 3.0)
bulge_pressure = (area_plus - area_minus) / (volume_plus - volume_minus)
assert abs(bulge_pressure / (2 / 3.0) - 1) < 1e-4

# Example inputs: rough copper values and chosen particle parameters
r, f, gamma = 5e-9, 0.03, 0.6
thickness, temperature = 1000e-9, 673.0
L = np.sqrt(2 / (3 * f))

# Particle force: energy derivative against the line-tension formula
test_angles = np.radians([20, 45, 55])
measured_forces = np.array([energy_force(t, L) for t in test_angles])
assert np.allclose(measured_forces, np.pi * np.sin(2 * test_angles), rtol=1e-4)
strongest = minimize_scalar(lambda t: -energy_force(t, L), bounds=(0.4, 0.95),
                            method="bounded", options={"xatol": 1e-5})
max_force = -strongest.fun
assert abs(max_force / np.pi - 1) < 1e-4
assert abs(np.degrees(strongest.x) - 45) < 1.0

# Random particles cut by planes; only their heights matter for the count
rng = np.random.default_rng(12)
mc_radius = 0.01
mc_number = round(f / (4 * np.pi * mc_radius**3 / 3))
planes, repeats = np.arange(0.05, 0.96, 0.05), 40
cuts, cut_area = 0, 0.0
for _ in range(repeats):
    distance = np.abs(rng.random(mc_number)[:, None] - planes[None, :])
    hit = distance < mc_radius
    cuts += hit.sum()
    cut_area += np.pi * np.sum(mc_radius**2 - distance[hit]**2)
mc_density = cuts / (len(planes) * repeats)
mc_fraction = cut_area / (len(planes) * repeats)
count_ratio = mc_density / (3 * f / (2 * np.pi * mc_radius**2))
# Statistical standard error is about 0.24 percent (binomial count)
assert abs(count_ratio - 1) < 0.015
assert abs(mc_fraction / f - 1) < 0.02
mc_limit = 2 / (mc_density * max_force * mc_radius)
mc_limit_ratio = mc_limit / (4 * mc_radius / (3 * mc_fraction))
assert abs(mc_limit_ratio - 1) < 0.015


# Balance on a sphere, with its exact shell volume and the measured force
def sphere_balance(R, fraction):
    density = fraction / (4 * np.pi / 3)
    attached = density * 4 * np.pi / 3 * ((R + 1)**3 - (R - 1)**3)
    return 4 * np.pi * R**2 * (2 / R) - attached * max_force


shell_ratios = []
for fraction in (0.003, 0.03, 0.1):
    simple = 4 / (3 * fraction)
    solved = brentq(sphere_balance, 0.5 * simple, 2 * simple, args=(fraction,))
    shell_ratios.append(solved / simple)
    assert abs(solved / simple - 1) < 1 / (2 * simple**2) + 2e-4

# Flexible boundary: work of the pull against energy lost in the jumps
theta_release, H_release = release_point(L)
work = hysteresis_work(L)
work_integral = quad(lambda H: np.pi * np.sin(
    2 * stable_angle(H, L, theta_release)), 1, H_release - 1e-9, limit=100)[0]
assert abs(work_integral / work - 1) < 1e-4
drag_ratio = work / (2 * np.pi)
drag_ratio_wide = hysteresis_work(2 * L) / (2 * np.pi)

# Thermal attachment and release over the catenoid saddle
# The attachment saddle has a contact circle of radius 0.19 nm, below the atomic
# spacing, so its continuum barrier is unreliable. Thermal release alone gives
# a limiting radius of 526 nm.
attempt_rate, waiting_time = 1e13, 1e3
thermal_energy = const.k * temperature
crossable = thermal_energy * np.log(attempt_rate * waiting_time)
scaled_barrier = crossable / (gamma * r**2)


def release_barrier(H):
    return (surface_area(saddle_angle(H, L, theta_release), L)
            - surface_area(stable_angle(H, L, theta_release), L))


def attach_barrier(H):
    return surface_area(saddle_angle(H, L, theta_release), L) - np.pi * L**2


H_low, H_high = 1 + 1e-6, H_release - 1e-6
H_out = brentq(lambda H: release_barrier(H) - scaled_barrier, H_low, H_high)
H_in = brentq(lambda H: attach_barrier(H) - scaled_barrier, H_low, H_high)
assert 1 < H_in < H_out < H_release
thermal_work = (surface_area(stable_angle(H_out, L, theta_release), L)
                - surface_area(stable_angle(H_in, L, theta_release), L))
thermal_ratio = thermal_work / (2 * np.pi)

# Log-normal particle radii, with median r and the same volume fraction
spread = 0.3


def radius_average(function):
    return quad(lambda x: function(np.exp(spread * x)) * np.exp(-x * x / 2)
                / np.sqrt(2 * np.pi), -10, 10, epsabs=1e-12)[0]


spread_density = f / radius_average(lambda a: 4 * np.pi * a**3 / 3)
spread_drag = spread_density * radius_average(lambda a: 2 * a * np.pi * a)
spread_ratio = (2 / spread_drag) / (4 / (3 * f))
assert abs(spread_ratio / np.exp(2.5 * spread**2) - 1) < 1e-7

# Strain energy of a film grain with normal n and a free surface
# The texture pressures assume equal elastic strain in both orientations.
# Yielding at a common resolved shear stress would instead leave nearly equal
# energies in (100) and (111) grains, and almost no texture pressure.
C11, C12, C44 = 168e9, 121e9, 75e9


def biaxial_energy(normal):
    n = np.array(normal, float) / np.linalg.norm(normal)

    def stress(e):
        return (C12 * np.trace(e) * np.eye(3) + 2 * C44 * e
                + (C11 - C12 - 2 * C44) * np.diag(np.diag(e)))
    flat = np.eye(3) - np.outer(n, n)
    modes = [(np.outer(n, a) + np.outer(a, n)) / 2 for a in np.eye(3)]
    matrix = np.column_stack([stress(m) @ n for m in modes])
    weights = np.linalg.solve(matrix, -stress(flat) @ n)
    strain = flat + sum(w * m for w, m in zip(weights, modes))
    assert np.allclose(stress(strain) @ n, 0, atol=1.0)
    return 0.5 * np.sum(strain * stress(strain))


modulus_111 = biaxial_energy([1, 1, 1])
modulus_100 = biaxial_energy([1, 0, 0])
expansion_mismatch, start_temperature = 14e-6, 293.0
full_strain = expansion_mismatch * (temperature - start_temperature)
yield_strain = 0.002
texture_full = (modulus_111 - modulus_100) * full_strain**2
texture_yield = (modulus_111 - modulus_100) * yield_strain**2

# Results of the example
surface_energy = 1.7
groove_pressure = gamma**2 / (surface_energy * thickness)
areal_density = 3 * f / (2 * np.pi * r**2)
particle_force = np.pi * r * gamma
zener_pressure = areal_density * particle_force
R_limit = 4 * r / (3 * f)
assert abs((2 * gamma / R_limit) / zener_pressure - 1) < 1e-12
flexible_pressure = drag_ratio * zener_pressure
yield_limit = 2 * gamma / (zener_pressure - texture_yield)
assert flexible_pressure > texture_yield
flexible_yield_limit = 2 * gamma / (flexible_pressure - texture_yield)

print(f"Particle radius: {r*1e9:.1f} nm; volume fraction: {f:.3f}")
print(f"Boundary energy (rough): {gamma:.2f} J/m^2")
print(f"Film thickness: {thickness*1e9:.0f} nm; anneal: {temperature:.0f} K")
print(f"Bulged sphere, pressure/(2 gamma/R): {bulge_pressure*1.5:.6f}")
for angle, force in zip(test_angles, measured_forces):
    print(f"Energy force at {np.degrees(angle):.0f} deg: "
          f"{force:.5f} r gamma; formula {np.pi*np.sin(2*angle):.5f}")
print(f"Greatest energy force/(pi r gamma): {max_force/np.pi:.6f}")
print(f"Random count/formula: {count_ratio:.4f} (from {cuts} cuts)")
print(f"Random section area fraction: {mc_fraction:.5f}")
print(f"Random-count limiting radius/formula: {mc_limit_ratio:.4f}")
print("Sphere balance/formula at f=0.003, 0.03, 0.1: "
      + ", ".join(f"{x:.5f}" for x in shell_ratios))
print(f"Greatest force per particle: {particle_force*1e9:.3f} nN")
print(f"Attached particles per area: {areal_density*1e-12:.1f} per um^2")
print(f"Zener drag pressure: {zener_pressure/1e6:.3f} MPa")
print(f"Zener limiting radius: {R_limit*1e9:.1f} nm")
print(f"Zener limiting diameter: {2*R_limit*1e9:.1f} nm")
print(f"Outer ring radius L: {L*r*1e9:.2f} nm = {L:.3f} r")
print(f"Release: latitude {np.degrees(theta_release):.2f} deg, "
      f"height {H_release:.3f} r")
print(f"Flexible work: integral {work_integral:.5f}, "
      f"energy {work:.5f} r^2 gamma")
print(f"Flexible drag/Zener drag: {drag_ratio:.4f}; "
      f"with L doubled: {drag_ratio_wide:.4f}")
print(f"Flexible drag pressure: {flexible_pressure/1e6:.3f} MPa")
print(f"Flexible limiting radius: {R_limit/drag_ratio*1e9:.1f} nm")
print(f"Thermal energy kT: {thermal_energy/const.e:.4f} eV")
print(f"Attempt rate: {attempt_rate:.0e} /s; wait: {waiting_time:.0f} s")
print(f"Crossable barrier: {crossable/const.e:.3f} eV; "
      f"gamma r^2: {gamma*r**2/const.e:.2f} eV")
print(f"Thermal attach, release heights: {H_in:.3f} r, {H_out:.3f} r")
print(f"Thermal flexible drag/Zener drag (continuum saddle): {thermal_ratio:.4f}")
print(f"Thermal flexible limiting radius (continuum saddle): {R_limit/thermal_ratio*1e9:.1f} nm")
print(f"Log-normal spread: {spread:.2f}; radius factor: {spread_ratio:.4f}")
print(f"Surface energy (rough): {surface_energy:.2f} J/m^2")
print(f"Groove pressure scale: {groove_pressure/1e6:.3f} MPa")
print(f"Rough room-temperature C11, C12, C44: {C11/1e9:.0f}, {C12/1e9:.0f}, {C44/1e9:.0f} GPa")
print(f"Biaxial modulus (111), (100): {modulus_111/1e9:.1f}, "
      f"{modulus_100/1e9:.1f} GPa")
print(f"Expansion mismatch (rough): {expansion_mismatch*1e6:.0f} ppm/K "
      f"from {start_temperature:.0f} K")
print(f"Full, reduced strain (equal in both textures): {full_strain*100:.3f}, "
      f"{yield_strain*100:.3f} percent")
print(f"Texture pressure, full strain: {texture_full/1e6:.3f} MPa")
print(f"Texture pressure, reduced equal strain: {texture_yield/1e6:.3f} MPa")
print(f"Zener radius at reduced equal strain: {yield_limit*1e9:.1f} nm")
print(f"Flexible radius at reduced equal strain: "
      f"{flexible_yield_limit*1e9:.1f} nm")
print(f"Full texture pressure/flexible drag: "
      f"{texture_full/flexible_pressure:.3f}")
print("PASS")
```

It prints:

```
Particle radius: 5.0 nm; volume fraction: 0.030
Boundary energy (rough): 0.60 J/m^2
Film thickness: 1000 nm; anneal: 673 K
Bulged sphere, pressure/(2 gamma/R): 1.000000
Energy force at 20 deg: 2.01938 r gamma; formula 2.01938
Energy force at 45 deg: 3.14159 r gamma; formula 3.14159
Energy force at 55 deg: 2.95213 r gamma; formula 2.95213
Greatest energy force/(pi r gamma): 1.000000
Random count/formula: 1.0004 (from 108910 cuts)
Random section area fraction: 0.03003
Random-count limiting radius/formula: 1.0005
Sphere balance/formula at f=0.003, 0.03, 0.1: 1.00000, 0.99983, 0.99812
Greatest force per particle: 9.425 nN
Attached particles per area: 573.0 per um^2
Zener drag pressure: 5.400 MPa
Zener limiting radius: 222.2 nm
Zener limiting diameter: 444.4 nm
Outer ring radius L: 23.57 nm = 4.714 r
Release: latitude 62.38 deg, height 1.966 r
Flexible work: integral 2.77198, energy 2.77198 r^2 gamma
Flexible drag/Zener drag: 0.4412; with L doubled: 0.5420
Flexible drag pressure: 2.382 MPa
Flexible limiting radius: 503.7 nm
Thermal energy kT: 0.0580 eV
Attempt rate: 1e+13 /s; wait: 1000 s
Crossable barrier: 2.137 eV; gamma r^2: 93.62 eV
Thermal attach, release heights: 1.209 r, 1.925 r
Thermal flexible drag/Zener drag (continuum saddle): 0.3408
Thermal flexible limiting radius (continuum saddle): 652.0 nm
Log-normal spread: 0.30; radius factor: 1.2523
Surface energy (rough): 1.70 J/m^2
Groove pressure scale: 0.212 MPa
Rough room-temperature C11, C12, C44: 168, 121, 75 GPa
Biaxial modulus (111), (100): 259.9, 114.7 GPa
Expansion mismatch (rough): 14 ppm/K from 293 K
Full, reduced strain (equal in both textures): 0.532, 0.200 percent
Texture pressure, full strain: 4.108 MPa
Texture pressure, reduced equal strain: 0.581 MPa
Zener radius at reduced equal strain: 249.0 nm
Flexible radius at reduced equal strain: 666.0 nm
Full texture pressure/flexible drag: 1.724
PASS
```
